\section*{Why convex functionals falsely split a hole between distant oxo clusters}

\section{A hole shared by two distant clusters}

A calculation on an ionized metal-oxide resist may return a hole spread equally over two well-separated oxo clusters. One must then decide whether to accept this as a delocalized hole or to change the functional before computing trapping energies or reaction barriers. The decision rests on how the functional's energy varies with fractional charge on a single cluster.

\subsection{The exact reference}

Let $q$ be the hole charge on the left cluster, in units of the elementary charge $e$, counted from the state before ionization. The right cluster carries $1-q$. The clusters are identical, their nuclei are fixed for now, and $E(q)$ is the energy of one isolated cluster with mean hole charge $q$, where $0\le q\le1$.

Let $|L\rangle$ and $|R\rangle$ be the normalized ground states with the hole on the left and on the right. They are orthogonal, because they place different numbers of electrons on the left cluster. At infinite separation each has energy $E(0)+E(1)$. At large finite separation, electrostatic and polarization effects shift both energies equally, and this constant is left out here. Let the coupling be $\langle L|H|R\rangle=-\tau$, with $\tau>0$ by choice of phase. For
\begin{equation}
|\psi\rangle=\cos\theta\,|L\rangle+\sin\theta\,|R\rangle,
\qquad q=\cos^2\theta,\quad 0\le\theta\le\pi/2,
\end{equation}
the diagonal terms add to $E(0)+E(1)$, since $\cos^2\theta+\sin^2\theta=1$, and the two cross terms give $-2\tau\sin\theta\cos\theta$. Hence
\begin{equation}
\langle\psi|H|\psi\rangle=E(0)+E(1)-2\tau\sqrt{q(1-q)} .
\label{eq:exactpair}
\end{equation}
As $\tau\to0$ the energy no longer depends on $q$. A true state may therefore have half a hole on each cluster on average. What it cannot do is gain energy from this beyond the tunnelling energy $\tau$.

The same state fixes the exact $E(q)$. Seen from the left cluster alone, $|\psi\rangle$ is a mixture: ionized with probability $q$, neutral with probability $1-q$. (``Neutral'' here means not yet ionized.) Its energy is
\begin{equation}
E_{\rm exact}(q)=(1-q)E(0)+qE(1).
\label{eq:line}
\end{equation}
No other mixture with the same mean charge lies lower, provided the energies at integer charge are themselves convex, which is assumed here. Exact fractional-charge energies then lie on a straight line.

A small interacting model tests this flatness. Two two-site Hubbard clusters hold three electrons, with on-site repulsion 4 and a bridge of $10^{-4}$ between them, in units of the hopping within a cluster. A weak bias moves the hole share on one cluster from 0.04 to 0.96. With the bias energy subtracted, exact diagonalization gives an energy that departs from $E(0)+E(1)$ by at most $4.3\times10^{-5}$, less than the bridge itself.

\subsection{What strict convexity does}

Take a semilocal functional. When the clusters do not overlap, its energy is the sum of two cluster energies plus their electrostatic interaction. An orbital spread over both clusters contributes to each cluster's density and kinetic energy as a fractionally occupied local orbital would. At infinite separation the pair energy is therefore
\begin{equation}
F_\infty(q)=E(q)+E(1-q).
\label{eq:pair}
\end{equation}
Strict convexity means that the energy at the midpoint of two different charges is below the mean of the two energies. The midpoint of $q$ and $1-q$ is $1/2$, so for $q\ne1/2$
\begin{equation}
E\!\left(\tfrac12\right)<\tfrac12\left[E(q)+E(1-q)\right]
\quad\Longrightarrow\quad
F_\infty\!\left(\tfrac12\right)<F_\infty(q).
\label{eq:theorem}
\end{equation}
Half a hole on each cluster is the unique minimum. Setting $q=0$ gives the false energy gain
\begin{equation}
D=E(0)+E(1)-2E\!\left(\tfrac12\right)>0 .
\label{eq:D}
\end{equation}
By Eq.~\eqref{eq:exactpair} the true gain is only $\tau$, so for distant clusters essentially all of $D$ is error.

If $E$ is differentiable, $F_\infty'(q)=E'(q)-E'(1-q)$. The slope of a strictly convex function increases, so this is negative for all $q<1/2$. The energy falls steadily from the localized state to the shared one, with no barrier between them. A calculation started from a fully localized hole can still stop there if it keeps the starting orbitals occupied. One that refills the lowest orbitals at each step will not hold it: the frontier orbital energy is $-E'$, so the empty orbital on the ionized cluster, at $-E'(1)$, lies below the filled one on the neutral cluster, at $-E'(0)$. Mixing the orbitals of the two clusters by a small angle $\theta$ moves a hole share of only about $\theta^2$, so the localized state is a stationary point, though not a minimum.

\subsection{How distant is distant?}

At finite $R$ the functional also sees two charges, $q$ and $1-q$, repelling each other. With $k=e^2/(4\pi\varepsilon_0)=1.440$ eV\,nm, and with higher multipoles neglected,
\begin{equation}
F(q)=E(q)+E(1-q)+\frac{k\,q(1-q)}{R}.
\label{eq:finite}
\end{equation}
The last term is spurious too, since a single hole does not repel itself, but it acts against sharing. Because $[q(1-q)]''=-2$,
\begin{equation}
F''(q)=E''(q)+E''(1-q)-\frac{2k}{R}.
\end{equation}
If this is positive for all $q$, then $F$ is strictly convex. Since $F(q)=F(1-q)$, its unique minimum is again at $q=1/2$. This condition is sufficient, and it gives ``distant'' a meaning.

A constant curvature $C$ makes the result explicit. With $I=E(1)-E(0)$,
\begin{equation}
E(q)=E(0)+Iq-\frac C2\,q(1-q),
\label{eq:quad}
\end{equation}
which has the right end values and $E''=C$. The last term is unchanged when $q$ becomes $1-q$, so
\begin{align}
E(q)+E(1-q)&=2E(0)+I[q+(1-q)]-C\,q(1-q)\nonumber\\
&=E(0)+E(1)-C\,q(1-q).
\end{align}
Adding the repulsion gives
\begin{equation}
F(q)=E(0)+E(1)-\left(C-\frac kR\right)q(1-q).
\label{eq:Fquad}
\end{equation}
At $q=1/2$, where $q(1-q)=1/4$, the net false gain is
\begin{equation}
G=\frac14\left(C-\frac kR\right),\qquad G>0\ \text{ for }\ R>\frac kC .
\label{eq:G}
\end{equation}
As $R\to\infty$, $G\to C/4=D$. Below $k/C$ the quadratic model favours a localized hole, but the point-charge form may already have failed there.

The charges also polarize the clusters. Let $\alpha$ be the polarizability volume, taken here as independent of the charge on the cluster. A charge $Q$ at distance $R$ lowers the energy of the other cluster by $\alpha kQ^2/(2R^4)$. With $Q=1/2$ on both sides the total is
\begin{equation}
-2\,\frac{\alpha k(1/2)^2}{2R^4}=-\frac{\alpha k}{4R^4}.
\label{eq:dip}
\end{equation}
The localized state, with $Q=1$ on one side only, is lowered by $\alpha k/(2R^4)$, twice as much. The net effect of this polarization is therefore to oppose sharing.

\subsection{Unequal sites}

Let a hole on the left cost an extra energy $\Delta$. Adding $\Delta q$ to Eq.~\eqref{eq:Fquad} and setting the derivative to zero gives
\begin{equation}
\Delta-\left(C-\frac kR\right)(1-2q)=0
\quad\Longrightarrow\quad
q=\frac12-\frac{\Delta}{2(C-k/R)},
\label{eq:tilt}
\end{equation}
valid for $C>k/R$ and $|\Delta|\le C-k/R$. The approximate hole leans only gradually towards the better site.

The true hole behaves differently. Add $\Delta q$ to Eq.~\eqref{eq:exactpair} and write $q=(1+\cos\varphi)/2$, so that $2\sqrt{q(1-q)}=\sin\varphi$. The part that varies is $\tfrac12\Delta\cos\varphi-\tau\sin\varphi$. It is lowest when $(\cos\varphi,\sin\varphi)$ points along $(-\Delta/2,\tau)$, which gives
\begin{equation}
q=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4\tau^2}}\right).
\end{equation}
The true hole localizes once $|\Delta|\gg2\tau$. In the Hubbard pair, a bias of 100 bridge energies puts 0.99998 of the hole on one cluster.

\subsection{Hartree--Fock reverses the error}

The premise of convexity can fail. In unrestricted Hartree--Fock, let one orbital have occupation $f=1-q$. At fixed orbitals the only terms quadratic in $f$ are its self-repulsion and self-exchange, $\tfrac12f^2(J-K)$. For a single orbital $J=K$, so they cancel, and the energy is linear in $f$ and hence in $q$.

The Hartree--Fock $E(q)$ is the lowest of these lines over all orbital sets. Let $\ell$ be the line that is lowest at $q=1/2$. Since $\ell(0)\ge E(0)$ and $\ell(1)\ge E(1)$,
\begin{equation}
E\!\left(\tfrac12\right)=\tfrac12[\ell(0)+\ell(1)]\ge\tfrac12[E(0)+E(1)].
\end{equation}
For a shared orbital the exchange between the two clusters falls off as $1/R$, so Eq.~\eqref{eq:pair} holds here too at infinite separation. Thus $D\le0$: at infinite separation Hartree--Fock does not favour sharing, and it penalizes sharing whenever orbital relaxation makes the inequality strict.

\subsection{A test with magnesium}

Two magnesium atoms are simple identical fragments on which to test the argument with real functionals. They do not represent oxo clusters. The calculations are non-relativistic, in the def2-TZVP basis, with a fractional hole in the $3s$ shell. In LDA,
\begin{center}
\begin{tabular}{ccc}
$q$ & $E(q)-E(0)$ (eV) & minus straight line (eV)\\
0.25 & 1.376 & $-0.559$\\
0.50 & 3.123 & $-0.746$\\
0.75 & 5.245 & $-0.558$\\
1.00 & 7.737 & 0
\end{tabular}
\end{center}
The successive rises, 1.376, 1.747, 2.122 and 2.492 eV, increase, so the curve is convex at the sampled charges. Equation~\eqref{eq:D} gives $D=1.49$ eV. The larger def2-QZVP basis lowers this by 0.011 eV, and a coarser integration grid leaves it unchanged to the digits printed. PBE gives 1.48 eV. Hartree--Fock gives $-0.11$ eV, the reversed sign. In a nearly complete basis the tabulated energies $E(q)-E(0)$ fall by up to 0.016 eV, and $D$ falls by 0.011 eV in PBE and by 0.004 eV in Hartree--Fock, so the last digits shown belong to the def2-TZVP basis. Convexity need not hold all the way to the integer charges. In PBE the slope $E'(q)$, read from the frontier orbital energy, rises from 4.7 eV at $q=0$ to 10.35 eV at $q=0.97$, but falls to 9.9 eV at $q=1$; a nearly complete basis lowers the middle value by 0.05 eV and leaves the other two unchanged to these digits. At $q=0$, 0.03 and 0.1 it is still more than 4 eV below $E'(1-q)$, so at these charges the pair energy falls towards sharing even though strict convexity fails close to $q=1$. The LDA gain at $q=1/4$ is 0.748 of that at $q=1/2$; Eq.~\eqref{eq:quad} predicts $4\times\frac14\times\frac34=0.75$.

Now place the atoms 1.2 nm apart. The repulsion $k/(4R)$ is 0.300 eV. The induced dipoles, found from half-charged atoms in a uniform field, contribute $-0.001$ eV. Relative to $E(0)+E(1)$, the shared state should then lie at
\begin{equation}
-1.491+0.300-0.001=-1.192\ \text{eV}.
\end{equation}
An LDA calculation on the whole pair, held in its symmetric state, gives $-1.1925$ eV, in agreement with the sum of parts. Polarization lowers the localized state by less than 0.004 eV, so LDA prefers the shared hole by about 1.19 eV.

For a site difference of 0.5 eV, $C=4D=5.96$ eV and $k/R=1.20$ eV put the minimum of Eq.~\eqref{eq:tilt} at $q=0.448$. Direct minimization of an even quartic through the computed pair energies gives the same value. Half an electronvolt moves only about 5\% of a hole.

\subsection{Oxo clusters, isolated and in a film}

For a resist-like pair take radius $a=0.5$ nm, separation $R=3$ nm and curvature $C=2.5$ eV. This $C$ is a round choice, somewhat below the electrostatic curvature $k/a=2.88$ eV of a thin charged shell. Equation~\eqref{eq:G} gives
\begin{equation}
G=\tfrac14(2.5-0.480)=0.505\ \text{eV}.
\end{equation}
The threshold $k/C=0.58$ nm is smaller than the contact distance $2a=1.0$ nm. Within this model, an isolated pair that does not touch therefore always favours sharing.

Two responses have been left out so far: that of the film around a cluster, and the distortion of the cluster itself, which also occurs in isolation. Both are taken here to follow the mean charge. A medium of relative permittivity $\varepsilon$ outside a sphere of charge $q$ changes the field energy by
\begin{equation}
\int_a^\infty\frac{kq^2}{2r^2}\left(\frac1\varepsilon-1\right)dr
=-\left(1-\frac1\varepsilon\right)\frac{kq^2}{2a}.
\end{equation}
A structural distortion $x$ with energy $\lambda x^2-2\lambda qx$ relaxes to $x=q$ and contributes $-\lambda q^2$. Any term $-sq^2$ in the cluster energy enters the pair energy as
\begin{equation}
-s\left[q^2+(1-q)^2\right]=-s+2s\,q(1-q),
\label{eq:concave}
\end{equation}
which opposes sharing. With $s=(1-1/\varepsilon)k/(2a)$ for the medium, $s=\lambda$ for the distortion, and the repulsion screened to $k/(\varepsilon R)$, which requires $R\gg a$,
\begin{equation}
G_{\rm film}=\frac14\left[C-\left(1-\frac1\varepsilon\right)\frac ka-2\lambda-\frac{k}{\varepsilon R}\right].
\label{eq:film}
\end{equation}
For $\varepsilon=2.5$ and $\lambda=0.2$ eV,
\begin{equation}
G_{\rm film}=\tfrac14(2.5-1.728-0.400-0.192)=0.045\ \text{eV}.
\end{equation}
Together the medium, the distortion and the screened repulsion leave about 7\% of the false gain $C/4=0.625$ eV. With the other parameters fixed, it vanishes at $\varepsilon\approx3.1$. The convexity premise must therefore be checked for the energy that includes both responses.

Even this small gain has the wrong sign. With the straight line of Eq.~\eqref{eq:line}, negligible tunnelling and a fast electronic medium that follows the hole, only the slow distortion distinguishes the two states. By Eq.~\eqref{eq:concave} it places the shared state $\lambda/2=0.1$ eV above the localized one. The functional's error in this comparison is then about $0.045+0.1\approx0.15$ eV.

Other neglected effects range from negligible to larger than $G_{\rm film}$. A 3 eV barrier gives an amplitude decay constant of 8.87 nm$^{-1}$. Over the 2 nm gap, with a 1 eV prefactor, tunnelling is about $2\times10^{-8}$ eV. Induced dipoles, with $\alpha=a^3$, give about $6\times10^{-4}$ eV. Site disorder of 0.1 eV moves the isolated-pair minimum only to $q=0.475$. In the film the bracket of Eq.~\eqref{eq:film}, 0.18 eV, replaces $C-k/R$ in Eq.~\eqref{eq:tilt}, and the same disorder gives $q\approx0.22$, only 0.009 eV below the hole localized on the better site. The thermal energy at 300 K, 0.026 eV, is more than half of $G_{\rm film}$.

These parameters are round numbers chosen with tin-oxo cages in mind, not values fitted to a particular film. Neighbouring cages in a dense film sit closer than the 3 nm used here, and there the point-charge and separate-sphere assumptions break down. Putting $R=1$ nm into Eq.~\eqref{eq:film} regardless gives $-0.05$ eV, so the sign for neighbours is not settled by this model. Nor is it settled firmly at 3 nm: a 10\% reduction of $C$ lowers the gain by 0.06 eV and reverses it. The same reduction lowers the isolated pair's gain by the same amount, but leaves it at about 0.44 eV, so its sign is unchanged.

For a given semilocal functional and cluster, three single-cluster calculations, at $q=0$, $1/2$ and $1$, give $D$. (With exact exchange, the exchange between the clusters offsets part or all of the repulsion $k/(4R)$ used below.) If $E(q)$ is close to the quadratic form of Eq.~\eqref{eq:quad}, which intermediate charges can check, if $D$ exceeds $k/(4R)$ by a margin large compared with any departure from that form, and if the clusters are identical, isolated, distant and weakly coupled, an equally shared hole is the functional's lowest-energy state whether or not the real hole is delocalized, and it should not be taken as evidence of delocalization. This holds at fixed nuclei; if the nuclei can relax, each of the three energies must be taken at its own relaxed geometry. In a film the energies must also include the response of the surroundings, and the repulsion must be screened. The numerical output lists the main computed values.

\section*{Computed results}
\begin{verbatim}
EXACT HUBBARD PAIR (energies in units of the hopping)
on-site repulsion 4, bridge hopping 1e-04
hole share on A: 0.040 0.247 0.500 0.753 0.960
largest energy change from E(0)+E(1): 4.3e-05
hole share at bias of 100 bridges: 0.99998
MAGNESIUM, def2-TZVP
LDA q=0.00: E(q)-E(0) 0.000 eV, minus straight line 0.000 eV
LDA q=0.25: E(q)-E(0) 1.376 eV, minus straight line -0.559 eV
LDA q=0.50: E(q)-E(0) 3.123 eV, minus straight line -0.746 eV
LDA q=0.75: E(q)-E(0) 5.245 eV, minus straight line -0.558 eV
LDA q=1.00: E(q)-E(0) 7.737 eV, minus straight line 0.000 eV
false gain D, LDA: 1.491 eV
false gain D, PBE: 1.482 eV
D, Hartree-Fock (negative: localizes): -0.112 eV
LDA gain at q=1/4 over gain at q=1/2: 0.748
shift of LDA D, def2-QZVP basis: -0.0111 eV
shift of LDA D, coarser grid: 0.00000 eV
pair separation: 1.2 nm
spurious repulsion k/(4R): 0.3000 eV
induced dipoles, half-half: -0.00118 eV
induced dipole, localized: -0.00349 eV
pair energy from parts, above E(0)+E(1): -1.1925 eV
pair energy computed whole: -1.1925 eV
site difference 0.5 eV: q at minimum 0.448, quadratic law 0.448
RESIST-LIKE PAIR (rough round parameters)
radius 0.5 nm, separation 3.0 nm, curvature 2.5 eV
permittivity 2.5, relaxation energy 0.2 eV
k = 1.4400 eV nm
false gain without repulsion C/4: 0.625 eV
repulsion k/R in vacuum: 0.480 eV
net false gain, isolated pair: 0.505 eV
threshold distance k/C: 0.576 nm
contact distance 2a: 1.0 nm
curvature removed by medium: 1.728 eV
curvature removed by relaxation: 0.400 eV
screened repulsion k/(eps R): 0.192 eV
net false gain in film: 0.0450 eV
permittivity where preference vanishes: 3.08
site disorder 0.1 eV: isolated-pair q 0.475
barrier 3.0 eV, tunnelling prefactor 1.0 eV
tunnelling decay constant: 8.87 per nm
tunnelling energy: 2.0e-08 eV
induced dipoles, half-half, size: 5.6e-04 eV
thermal energy at 300 K: 0.0259 eV
\end{verbatim}
